# Krylov approximation of matrix functions as interpolation at the Ritz values: a numerical check

```python
"""Krylov approximation of f(A)b and polynomial interpolation at Ritz values.

Result under test: with V an orthonormal Arnoldi basis of
span{b, Ab, ..., A^(m-1) b} and H = V^dagger A V,
    |b| V f(H) e1 = p(A) b,
where p has degree below m and interpolates f at the eigenvalues of H
(the Ritz values), with derivatives at repeated ones.  Consequences tested:
exactness for degree below m, the defect at degree m, the remainder formula,
and the error bound |b| t^m/m! prod(beta) for f(z) = exp(-i z t), A Hermitian,
where beta are the subdiagonal elements, including the one leaving the space.
Hartree atomic units are used in the grid example.
"""
import math
import numpy as np
import scipy.linalg as sla

norm = np.linalg.norm


def arnoldi(A, b, m):
    """Return V with m+1 columns and the (m+1) x m Hessenberg matrix."""
    V = np.zeros((len(b), m + 1), complex)
    H = np.zeros((m + 1, m), complex)
    V[:, 0] = b / norm(b)
    for j in range(m):
        w = A @ V[:, j]
        for _ in range(2):  # second pass keeps the basis orthogonal
            c = V[:, :j + 1].conj().T @ w
            w = w - V[:, :j + 1] @ c
            H[:j + 1, j] += c
        length = norm(w)
        H[j + 1, j] = length
        if length > 1e-12:
            V[:, j + 1] = w / length
    return V, H


def newton_coefficients(nodes, values):
    """Divided differences for distinct nodes."""
    c = np.array(values, complex)
    for k in range(1, len(nodes)):
        c[k:] = (c[k:] - c[k - 1:-1]) / (nodes[k:] - nodes[:-k])
    return c


def newton_apply(A, nodes, coeffs, b):
    """Apply the Newton-form polynomial in A to b, using A only."""
    w = np.array(b, complex)
    total = coeffs[0] * w
    for k in range(1, len(nodes)):
        w = A @ w - nodes[k - 1] * w
        total = total + coeffs[k] * w
    return total


# ---- general non-Hermitian matrix, two functions
rng = np.random.default_rng(7)
n, m = 12, 5
A = (rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))) / 5
b = rng.normal(size=n) + 1j * rng.normal(size=n)
V, Hfull = arnoldi(A, b, m)
H = Hfull[:m, :m]
ritz = np.linalg.eigvals(H)
krylov_matrix = np.column_stack(
    [np.linalg.matrix_power(A, k) @ b for k in range(m)])
shift = 6.0
cases = [(np.exp, sla.expm(H)),
         (lambda z: 1 / (shift - z), np.linalg.inv(shift * np.eye(m) - H))]
general_difference = 0.0
for f, fH in cases:
    approx = norm(b) * V[:, :m] @ fH[:, 0]
    interp = newton_apply(A, ritz, newton_coefficients(ritz, f(ritz)), b)
    general_difference = max(general_difference, norm(approx - interp))
    # reverse direction: read the polynomial off the vector, then evaluate it
    mono = np.linalg.lstsq(krylov_matrix, approx, rcond=None)[0]
    assert np.allclose(np.polyval(mono[::-1], ritz), f(ritz), atol=1e-9)
assert general_difference < 1e-10
for k in range(m + 1):
    defect = (np.linalg.matrix_power(A, k) @ b
              - norm(b) * V[:, :m] @ np.linalg.matrix_power(H, k)[:, 0])
    if k < m:
        assert norm(defect) < 1e-11
    else:
        predicted = norm(b) * np.prod(np.diag(Hfull, -1)) * V[:, m]
        assert norm(predicted) > 1e-3
        assert norm(defect - predicted) < 1e-10

# ---- repeated Ritz value: 1 (twice) and 2, so a derivative is needed
A_rep = np.array([[0, 0, 2, 1, 0], [1, 0, -5, 0, 1], [0, 1, 4, 1, -1],
                  [0, 0, 1, 0.5, 1], [0, 0, 0, 1, -1]], float)
b_rep = np.eye(5)[0]
V_rep, H_rep = arnoldi(A_rep, b_rep, 3)
approx_rep = V_rep[:, :3] @ sla.expm(H_rep[:3, :3])[:, 0]
e = math.e
hermite = np.linalg.solve([[1, 1, 1], [0, 1, 2], [1, 2, 4]], [e, e, e**2])
powers = [np.linalg.matrix_power(A_rep, k) @ b_rep for k in range(3)]
hermite_vector = sum(c * w for c, w in zip(hermite, powers))
two_nodes = np.array([1.0, 2.0])
line_vector = newton_apply(
    A_rep, two_nodes, newton_coefficients(two_nodes, np.exp(two_nodes)), b_rep)
hermite_difference = norm(approx_rep - hermite_vector)
line_difference = norm(approx_rep - line_vector)
assert hermite_difference < 1e-11 and line_difference > 0.1

# ---- invertible matrix with a zero Ritz value: 1/z has no approximation
A_zero = np.diag([1.0, -1.0])
zero_ritz = arnoldi(A_zero, np.ones(2), 1)[1][0, 0].real
assert abs(zero_ritz) < 1e-14 and abs(np.linalg.det(A_zero)) > 0.5

# ---- worked example: displaced Gaussian in a harmonic well on a grid
points, spacing, omega, displacement, t, m = 31, 0.4, 1.0, 1.0, 0.5, 4
x = spacing * (np.arange(points) - (points - 1) / 2)
ham = (np.diag(1 / spacing**2 + 0.5 * omega**2 * x**2)
       - 0.5 / spacing**2 * (np.eye(points, k=1) + np.eye(points, k=-1)))
psi = np.exp(-0.5 * omega * (x - displacement)**2)
psi /= norm(psi)
energy, U = np.linalg.eigh(ham)
weight = (U.T @ psi)**2


def exact(time, start=psi):
    return U @ (np.exp(-1j * energy * time) * (U.T @ start))


def krylov(time, dim, start=psi):
    W, G = arnoldi(ham, start, dim)
    vector = W[:, :dim] @ sla.expm(-1j * time * G[:dim, :dim])[:, 0]
    return norm(start) * vector, np.prod(np.diag(G, -1).real)


V, Tfull = arnoldi(ham, psi, m)
T = Tfull[:m, :m]
alpha, beta = np.diag(T).real, np.diag(Tfull, -1).real
ritz = np.linalg.eigvalsh(T)
assert np.min(np.diff(ritz)) > 1e-3
coeffs = newton_coefficients(ritz, np.exp(-1j * ritz * t))
approx, beta_product = krylov(t, m)
interp = newton_apply(ham, ritz, coeffs, psi)
interp_difference = norm(approx - interp)
assert interp_difference < 1e-11
p_energy = newton_apply(np.diag(energy), ritz, coeffs, np.ones(points))
deviation = np.abs(np.exp(-1j * energy * t) - p_energy)
error = norm(exact(t) - approx)
assert abs(math.sqrt(np.sum(weight * deviation**2)) - error) < 1e-10
assert abs(norm(approx) - 1) < 1e-12
assert np.max(np.abs(p_energy)) > 2  # the polynomial itself is not unitary

# exactness below degree m, defect at degree m
power_defects = []
for k in range(m + 1):
    defect = (np.linalg.matrix_power(ham, k) @ psi
              - V[:, :m] @ np.linalg.matrix_power(T, k)[:, 0])
    power_defects.append(norm(defect))
    if k < m:
        assert norm(defect) < 1e-14 * max(1, energy[-1])**k * 10
assert abs(power_defects[m] - beta_product) < 1e-8
K = np.column_stack([np.linalg.matrix_power(ham, k) @ psi for k in range(m)])
top = np.linalg.matrix_power(ham, m) @ psi
minimum = norm(top - K @ np.linalg.lstsq(K, top, rcond=None)[0])
assert abs(minimum - beta_product) < 1e-8

# remainder: divided differences from a bidiagonal matrix exponential
g = np.empty(points, complex)
for i, value in enumerate(energy):
    Z = np.diag(np.append(ritz, value)) + np.eye(m + 1, k=1)
    g[i] = sla.expm(-1j * t * Z)[0, m]
remainder = beta_product * (U @ (g * (U.T @ V[:, m])))
remainder_difference = norm(exact(t) - approx - remainder)
assert remainder_difference < 1e-10
assert np.max(np.abs(g)) <= t**m / math.factorial(m) * (1 + 1e-10)

# error, bound and Taylor polynomial of the same degree
table = []
for dim in (2, 4, 6, 8, 10):
    vector, product = krylov(t, dim)
    true_error = norm(exact(t) - vector)
    bound = t**dim / math.factorial(dim) * product
    taylor, term = np.zeros(points, complex), psi.astype(complex)
    for k in range(dim):
        taylor = taylor + term
        term = -1j * t / (k + 1) * (ham @ term)
    assert true_error <= bound * (1 + 1e-9) + 1e-13
    table.append((dim, true_error, bound, norm(exact(t) - taylor)))
short = 0.02
short_vector, short_product = krylov(short, m)
short_error = norm(exact(short) - short_vector)
short_bound = short**m / math.factorial(m) * short_product
assert abs(short_error / short_bound - 1) < 1e-2

# invariant subspace: three eigenvectors give an exact result at m = 3
start3 = U[:, 0] + 2 * U[:, 2] - U[:, 5]
leaving = arnoldi(ham, start3, 3)[1][3, 2].real
invariant_error = norm(exact(t, start3) - krylov(t, 3, start3)[0])
assert leaving < 1e-10 and invariant_error < 1e-10


def row(values, digits=6):
    return " ".join(f"{v:.{digits}f}" for v in values)


print(f"general matrix, Krylov minus interpolant: {general_difference:.1e}")
print(f"repeated Ritz value, Hermite coefficients: {row(hermite)}")
print(f"  difference with derivative: {hermite_difference:.1e}")
print(f"  difference with values only: {line_difference:.6f}")
print(f"Ritz value of diag(1,-1), b=(1,1), m=1: {abs(zero_ritz):.1e}")
print(f"grid points {points}, spacing {spacing} bohr, omega {omega} hartree")
print(f"displacement {displacement} bohr, t {t} a.u. of time, m {m}")
print(f"alpha (hartree): {row(alpha)}")
print(f"beta (hartree): {row(beta)}")
print(f"product of beta (hartree^{m}): {beta_product:.6f}")
print(f"Ritz values (hartree): {row(ritz)}")
for k, c in enumerate(coeffs):
    print(f"Newton coefficient {k} (hartree^-{k}): {c.real:.6f} {c.imag:+.6f}i")
for k, c in enumerate(V[:, :m].conj().T @ approx):
    print(f"Krylov component {k + 1}: {c.real:.6f} {c.imag:+.6f}i")
print(f"Krylov minus interpolant, norm: {interp_difference:.1e}")
print("eigenvalue (hartree), weight in b (last one set by rounding), |f-p|:")
for i in (0, 1, 2, 3, 4, 5, points - 1):
    print(f"  {energy[i]:.6f} {weight[i]:.3e} {deviation[i]:.3e}")
print(f"largest |p| on the spectrum: {np.max(np.abs(p_energy)):.3f}")
print(f"norm of Krylov vector: {norm(approx):.12f}")
for k, d in enumerate(power_defects):
    print(f"defect for A^{k} b (hartree^{k}): {d:.3e}")
print(f"remainder formula, difference: {remainder_difference:.1e}")
print("m, true error, bound, Taylor error:")
for dim, err, bound, tay in table:
    print(f"  {dim} {err:.3e} {bound:.3e} {tay:.3e}")
print(f"error/bound at t={short} a.u., m={m}: {short_error / short_bound:.6f}")
print(f"three eigenvectors, m=3: leaving beta {leaving:.1e} hartree")
print(f"  propagation error: {invariant_error:.1e}")
print("no test failed")
```

It prints:

```
general matrix, Krylov minus interpolant: 1.6e-15
repeated Ritz value, Hermite coefficients: 1.952492 -1.186703 1.952492
  difference with derivative: 6.4e-15
  difference with values only: 7.305558
Ritz value of diag(1,-1), b=(1,1), m=1: 4.5e-17
grid points 31, spacing 0.4 bohr, omega 1.0 hartree
displacement 1.0 bohr, t 0.5 a.u. of time, m 4
alpha (hartree): 0.995066 2.015336 3.013621 3.910118
beta (hartree): 0.707286 1.019314 1.231799 1.386857
product of beta (hartree^4): 1.231615
Ritz values (hartree): 0.500784 1.571926 2.952693 4.908738
Newton coefficient 0 (hartree^-0): 0.968815 -0.247784i
Newton coefficient 1 (hartree^-1): -0.244700 -0.429189i
Newton coefficient 2 (hartree^-2): -0.081088 +0.089964i
Newton coefficient 3 (hartree^-3): 0.018404 +0.006326i
Krylov component 1: 0.831303 -0.440268i
Krylov component 2: -0.221968 -0.242215i
Krylov component 3: -0.045210 +0.069413i
Krylov component 4: 0.016344 +0.005618i
Krylov minus interpolant, norm: 5.8e-16
eigenvalue (hartree), weight in b (last one set by rounding), |f-p|:
  0.494948 6.035e-01 1.674e-04
  1.474526 3.006e-01 1.194e-03
  2.433112 7.791e-02 5.327e-03
  3.369958 1.514e-02 8.222e-03
  4.284221 2.459e-03 2.101e-02
  5.174939 3.401e-04 2.419e-02
  27.036897 3.048e-16 2.834e+02
largest |p| on the spectrum: 283.464
norm of Krylov vector: 1.000000000000
defect for A^0 b (hartree^0): 1.433e-16
defect for A^1 b (hartree^1): 9.123e-16
defect for A^2 b (hartree^2): 1.625e-14
defect for A^3 b (hartree^3): 1.526e-13
defect for A^4 b (hartree^4): 1.232e+00
remainder formula, difference: 1.1e-15
m, true error, bound, Taylor error:
  2 8.587e-02 9.012e-02 3.172e-01
  4 2.958e-03 3.207e-03 7.353e-02
  6 1.327e-04 1.642e-04 1.315e-02
  8 1.468e-05 2.706e-05 2.101e-03
  10 1.024e-06 1.946e-06 7.727e-04
error/bound at t=0.02 a.u., m=4: 0.999866
three eigenvectors, m=3: leaving beta 5.7e-14 hartree
  propagation error: 4.6e-15
no test failed
```
